# How Much Tensile Stress Can Grain Coalescence Put into a Film?: a numerical check

```python
"""
Upper bound on tensile stress from coalescence of square columnar grains:
    mean in-plane stress <= sqrt(2 * M * dgamma / L)
L: grain side, h: film height, M: biaxial modulus,
dgamma = 2*(wall surface energy) - (grain-boundary energy).
The gap is the full opening between neighbouring walls before closure.
Independent side of the tests: 3D finite elements for a quarter grain.
Working units: nm and GPa, so that 1 GPa nm = 1 J/m^2 and
1 GPa nm^3 = 1e-18 J.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solveh_banded
from scipy.sparse import coo_matrix

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def cubic_stiffness(c11, c12, c44, rotation):
    """6x6 stiffness after rotating the full fourth-rank cubic tensor."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for axis in range(3):
        tensor[axis, axis, axis, axis] += c11 - c12 - 2 * c44
    tensor = np.einsum('ai,bj,ck,dl,ijkl->abcd', rotation, rotation,
                       rotation, rotation, tensor, optimize=True)
    return np.array([[tensor[i, j, k, l] for k, l in VOIGT]
                     for i, j in VOIGT])


def biaxial_modulus(stiffness):
    """Energy density at unit equibiaxial strain, out-of-plane relaxed."""
    strain = np.array([1.0, 1.0, 0, 0, 0, 0])
    free = [2, 3, 4]
    strain[free] = -np.linalg.solve(stiffness[np.ix_(free, free)],
                                    (stiffness @ strain)[free])
    return 0.5 * strain @ stiffness @ strain


def solve_grain(stiffness, side, height, n, nz, open_layers=0,
                bonded=False, y_gap_ratio=1.0):
    """Finite-element response to a unit gap (1 nm) closed along x.

    Walls are closed above open_layers element layers and free below.
    Returns full-grain energy, mean stress, largest x-wall displacement.
    """
    sizes = np.array([side / (2 * n), side / (2 * n), height / nz])
    corners = np.array([(i, j, k) for k in (0, 1)
                        for j in (0, 1) for i in (0, 1)])
    signs = 2 * corners - 1
    k_element = np.zeros((24, 24))
    b_integral = np.zeros((6, 24))
    weight = np.prod(sizes) / 8
    for point in signs / np.sqrt(3):
        factors = 1 + signs * point
        grad = np.empty((8, 3))
        for axis in range(3):
            others = [a for a in range(3) if a != axis]
            grad[:, axis] = (signs[:, axis] * factors[:, others[0]]
                             * factors[:, others[1]] / 8 * 2 / sizes[axis])
        b = np.zeros((6, 24))
        for row, (i, j) in enumerate(VOIGT):
            b[row, i::3] += grad[:, j]
            if i != j:
                b[row, j::3] += grad[:, i]
        k_element += b.T @ stiffness @ b * weight
        b_integral += b * weight

    m = n + 1
    kz, jy, ix = np.meshgrid(np.arange(nz), np.arange(n), np.arange(n),
                             indexing='ij')
    first = (ix + m * jy + m * m * kz).ravel()
    offsets = corners @ np.array([1, m, m * m])
    nodes = first[:, None] + offsets
    dofs = (3 * nodes[:, :, None] + np.arange(3)).reshape(len(first), 24)
    total = 3 * m * m * (nz + 1)
    rows = np.repeat(dofs, 24, axis=1).ravel()
    cols = np.tile(dofs, (1, 24)).ravel()
    values = np.tile(k_element.ravel(), len(first))
    k_global = coo_matrix((values, (rows, cols)),
                          shape=(total, total)).tocsr()

    node = np.arange(total // 3)
    x_index, y_index = node % m, (node // m) % m
    z_index = node // (m * m)
    u = np.zeros((total // 3, 3))
    fixed = np.zeros_like(u, dtype=bool)
    fixed[x_index == 0, 0] = True
    fixed[y_index == 0, 1] = True
    closed = z_index >= open_layers
    x_wall = (x_index == n) & closed
    y_wall = (y_index == n) & closed
    fixed[x_wall, 0] = True
    u[x_wall, 0] = 0.5
    fixed[y_wall, 1] = True
    u[y_wall, 1] = 0.5 * y_gap_ratio
    fixed[z_index == 0, 2] = True
    if bonded:
        assert open_layers >= 1
        fixed[z_index == 0, :] = True
    u = u.ravel()
    free = np.flatnonzero(~fixed.ravel())
    rhs = -(k_global @ u)[free]
    k_free = k_global[free][:, free].tocoo()
    lower = k_free.row >= k_free.col
    r, c, v = k_free.row[lower], k_free.col[lower], k_free.data[lower]
    band = np.zeros(((r - c).max() + 1, len(free)))
    band[r - c, c] = v
    u[free] = solveh_banded(band, rhs, lower=True)
    energy = 4 * 0.5 * u @ (k_global @ u)
    mean_strain = (b_integral @ u[dofs].sum(axis=0)
                   / (side * side * height / 4))
    wall_max = u.reshape(-1, 3)[x_index == n, 0].max()
    return energy, stiffness @ mean_strain, wall_max


def threshold_stress(result, side, closed_height, dgamma):
    """Mean in-plane stress when elastic cost equals surface gain."""
    energy, stress, _ = result
    gap = np.sqrt(2 * side * closed_height * dgamma / energy)
    return gap * (stress[0] + stress[1]) / 2, gap


# Rough typical values for a (001)-textured GaAs film on silica
c11, c12, c44 = 119.0, 54.0, 60.0           # GPa
gamma_s, gamma_b = 0.8, 0.5                 # J/m^2
L, h = 50.0, 200.0                          # nm
lattice = 0.565                             # nm
reach = 0.3                                 # nm, atomic attraction
surface_stress = 1.0                        # N/m
t_growth, t_use = 570.0, 300.0              # K
alpha_film, alpha_sub = 6.0e-6, 0.5e-6      # 1/K
softening = 1.0e-4                          # fractional modulus loss per K
third_order_ratio = 5.0                     # |C111|/C11
dgamma = 2 * gamma_s - gamma_b

# Elastic modulus: rotated tensor against closed forms
s = np.sqrt(0.5)
turn = np.array([[s, s, 0], [-s, s, 0], [0, 0, 1.0]])
C = cubic_stiffness(c11, c12, c44, turn)
M = c11 + c12 - 2 * c12**2 / c11
assert np.isclose(biaxial_modulus(C), M, rtol=1e-12)
young, poisson = 100.0, 0.3
mu = young / (2 * (1 + poisson))
lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
C_iso = cubic_stiffness(lam + 2 * mu, lam, mu, turn)
assert np.isclose(biaxial_modulus(C_iso), young / (1 - poisson), rtol=1e-12)
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes111 /= np.linalg.norm(axes111, axis=1)[:, None]
M111 = biaxial_modulus(cubic_stiffness(c11, c12, c44, axes111))

# Explicit count of walls and shared boundaries in a periodic array
N = 7
faces = []
for i in range(N):
    for j in range(N):
        faces += [('x', i, j), ('x', (i + 1) % N, j),
                  ('y', i, j), ('y', i, (j + 1) % N)]
walls_per_grain = len(faces) / N**2
boundaries_per_grain = len(set(faces)) / N**2
released_per_area = (walls_per_grain * gamma_s
                     - boundaries_per_grain * gamma_b)
assert np.isclose(released_per_area, 2 * dgamma)


def stress_bound(side, energy_gain=dgamma):
    return np.sqrt(2 * M * energy_gain / side)


sigma_max = stress_bound(L)
strain_max = sigma_max / M
gap_max = np.sqrt(2 * dgamma * L / M)

# Sliding base: the bound is attained for every height and grain size
for side in (20.0, 50.0, 80.0):
    for height in (100.0, 300.0):
        result = solve_grain(C, side, height, 3, 6)
        stress, gap = threshold_stress(result, side, height, dgamma)
        assert np.isclose(stress, stress_bound(side), rtol=1e-8)
        assert np.isclose(gap, np.sqrt(2 * dgamma * side / M), rtol=1e-8)

# Unequal gaps in x and y stay below the bound
result = solve_grain(C, L, h, 3, 6, y_gap_ratio=0.4)
unequal_ratio = threshold_stress(result, L, h, dgamma)[0] / sigma_max
assert unequal_ratio < 1 - 1e-3

# Bonded base: search over the length of wall left open at the substrate.
# The state kept has the largest mean stress at the energy threshold, but it
# is not in equilibrium: its open strip would lengthen. That strip is only
# one element high, so the second decimal of the ratio is uncertain.
n = 6
best = {}
for aspect in (1, 2, 4, 8):
    trials = []
    for layers in (1, 2, 3, 4, 6, 8):
        height = aspect * L
        open_length = layers * L / (2 * n)
        result = solve_grain(C, L, height, n, 2 * n * aspect, layers, True)
        stress, gap = threshold_stress(result, L, height - open_length,
                                       dgamma)
        assert stress < sigma_max
        assert abs(result[1][2]) < 1e-7 * abs(result[1][0])
        assert result[2] <= 0.5 + 1e-9      # walls do not overlap
        trials.append((stress / sigma_max, open_length, gap))
    best[aspect] = max(trials)
assert best[1][0] < best[2][0] < best[4][0] < best[8][0] < 1
# The shortfall should halve on doubling the height; the tolerance allows
# for the next order in L/h and the discrete set of open lengths.
shortfall_factor = (1 - best[4][0]) / (1 - best[8][0])
assert 1.6 < shortfall_factor < 2.4

# Mesh sensitivity at one fixed open length, L/4
mesh_ratios = []
for mesh in (4, 8):
    result = solve_grain(C, L, h, mesh, 8 * mesh, mesh // 2, True)
    stress, _ = threshold_stress(result, L, h - L / 4, dgamma)
    mesh_ratios.append(stress / sigma_max)
mesh_change = abs(mesh_ratios[1] - mesh_ratios[0])
assert mesh_change < 0.02

# Sizes of neglected effects
release_kev = 2 * L * h * dgamma * 1e-18 / constants.e / 1e3
thermal_ev = constants.k * t_growth / constants.e
reach_stress = M * reach / L
initial_stress = -(2 * surface_stress / L + surface_stress / h) * 1e3
nonlinear_share = third_order_ratio * strain_max / 3
soft_stress_loss = 1 - np.sqrt(1 - softening * (t_growth - t_use))
thermal_stress = M * (alpha_film - alpha_sub) * (t_growth - t_use) * 1e3
plane_spacing = lattice / np.sqrt(8)
planes = gap_max / plane_spacing

print("Rough inputs: (001)-textured GaAs film on silica")
print(f"C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"wall energy = {gamma_s:.2f} J/m^2")
print(f"boundary energy = {gamma_b:.2f} J/m^2")
print(f"grain side L = {L:.0f} nm; height h = {h:.0f} nm")
print(f"walls per grain = {walls_per_grain:.0f}")
print(f"boundaries per grain = {boundaries_per_grain:.0f}")
print(f"dgamma = {dgamma:.2f} J/m^2")
print(f"biaxial modulus M(001) = {M:.1f} GPa")
print("Main results")
print(f"maximum strain = {100 * strain_max:.2f} %")
print(f"maximum gap = {gap_max:.3f} nm")
print(f"stress bound = {sigma_max:.3f} GPa = {sigma_max * 1e3:.0f} MPa")
print(f"bound with zero boundary energy = "
      f"{stress_bound(L, 2 * gamma_s):.3f} GPa")
for side in (20.0, 50.0, 200.0, 1000.0):
    print(f"L = {side:.0f} nm: bound = {stress_bound(side):.3f} GPa, "
          f"gap = {np.sqrt(2 * dgamma * side / M):.2f} nm")
print("Finite-element tests (stress at threshold / bound)")
print(f"unequal gaps, y/x = 0.4: ratio = {unequal_ratio:.3f}")
for aspect, (ratio, open_length, gap) in best.items():
    print(f"bonded, h/L = {aspect}: ratio = {ratio:.2f}, "
          f"open length = {open_length:.1f} nm")
print(f"shortfall ratio, h/L = 4 to 8: {shortfall_factor:.2f}")
print(f"mesh halved, open length a quarter of L: ratio change = {mesh_change:.4f}")
print(f"bonded example, h/L = 4: stress = "
      f"{best[4][0] * sigma_max:.1f} GPa")
print("Neglected effects, rough sizes")
print(f"surface energy released per grain = {release_kev:.0f} keV")
print(f"kT at {t_growth:.0f} K = {thermal_ev:.3f} eV")
print(f"attraction reach = {reach:.1f} nm")
print(f"stress if gap equals this reach = {reach_stress:.2f} GPa")
print(f"surface stress = {surface_stress:.1f} N/m")
print(f"resulting stress before closure = {initial_stress:.0f} MPa")
print(f"|C111|/C11 = {third_order_ratio:.0f}")
print(f"cubic/quadratic energy (1D) = {100 * nonlinear_share:.1f} %")
print(f"modulus loss per kelvin = {softening:.1e} 1/K")
print(f"bound loss, {t_use:.0f} to {t_growth:.0f} K = "
      f"{100 * soft_stress_loss:.1f} %")
print(f"biaxial modulus M(111) = {M111:.1f} GPa")
print(f"bound ratio (111)/(001) = {np.sqrt(M111 / M):.2f}")
print(f"film, silica expansion = {alpha_film:.1e}, {alpha_sub:.1e} 1/K")
print(f"thermal stress after cooling = {thermal_stress:.0f} MPa")
print(f"lattice constant = {lattice:.3f} nm")
print(f"(220) plane spacing = {plane_spacing:.3f} nm")
print(f"inserted planes that cancel the gap = {planes:.1f}")
print("success")
```

Output:

```
Rough inputs: (001)-textured GaAs film on silica
C11, C12, C44 = 119, 54, 60 GPa
wall energy = 0.80 J/m^2
boundary energy = 0.50 J/m^2
grain side L = 50 nm; height h = 200 nm
walls per grain = 4
boundaries per grain = 2
dgamma = 1.10 J/m^2
biaxial modulus M(001) = 124.0 GPa
Main results
maximum strain = 1.88 %
maximum gap = 0.942 nm
stress bound = 2.336 GPa = 2336 MPa
bound with zero boundary energy = 2.817 GPa
L = 20 nm: bound = 3.693 GPa, gap = 0.60 nm
L = 50 nm: bound = 2.336 GPa, gap = 0.94 nm
L = 200 nm: bound = 1.168 GPa, gap = 1.88 nm
L = 1000 nm: bound = 0.522 GPa, gap = 4.21 nm
Finite-element tests (stress at threshold / bound)
unequal gaps, y/x = 0.4: ratio = 0.921
bonded, h/L = 1: ratio = 0.83, open length = 4.2 nm
bonded, h/L = 2: ratio = 0.91, open length = 4.2 nm
bonded, h/L = 4: ratio = 0.95, open length = 4.2 nm
bonded, h/L = 8: ratio = 0.98, open length = 4.2 nm
shortfall ratio, h/L = 4 to 8: 1.97
mesh halved, open length a quarter of L: ratio change = 0.0000
bonded example, h/L = 4: stress = 2.2 GPa
Neglected effects, rough sizes
surface energy released per grain = 137 keV
kT at 570 K = 0.049 eV
attraction reach = 0.3 nm
stress if gap equals this reach = 0.74 GPa
surface stress = 1.0 N/m
resulting stress before closure = -45 MPa
|C111|/C11 = 5
cubic/quadratic energy (1D) = 3.1 %
modulus loss per kelvin = 1.0e-04 1/K
bound loss, 300 to 570 K = 1.4 %
biaxial modulus M(111) = 175.0 GPa
bound ratio (111)/(001) = 1.19
film, silica expansion = 6.0e-06, 5.0e-07 1/K
thermal stress after cooling = 184 MPa
lattice constant = 0.565 nm
(220) plane spacing = 0.200 nm
inserted planes that cancel the gap = 4.7
success
```
